# Ion flux at the foot of a slightly tapered reflecting wall: test program

```python
"""
Result under test: vertical ions of flux J (per horizontal area) that reflect
specularly from a plane wall leaning outward by angle a from the vertical add
J*cos(2a) to the floor on a strip of width w = H*tan(a)/cos(2a) at its foot.
H: wall height, W: floor width, x: distance from the foot of the left wall,
t: in-plane angle of an incoming ion (positive = moving away from left wall),
s: rms in-plane angular spread, E: ion energy, R: survival on reflection,
b: exit angle from the wall surface when reflection is not specular.
Lengths are in nm and energies in eV unless a name says otherwise.
The ray tracer uses only straight flight, wall planes and the mirror law,
except that a nonzero gain adds normal energy at each wall hit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm


def trace(tilt, floor_width, height, angle=0.0, rays=200001, gain=0.0):
    """Follow rays from the trench mouth to the floor.
    gain: normal energy gained at a wall, as a fraction of the ion energy.
    Returns landing x, number of wall hits, incident rays per nm of mouth."""
    c, s = np.cos(tilt), np.sin(tilt)
    overhang = height * np.tan(tilt)
    mouth = floor_width + 2 * overhang
    x = -overhang + (np.arange(rays) + 0.5) * mouth / rays
    z = np.full(rays, float(height))
    vx = np.full(rays, np.sin(angle))
    vz = np.full(rays, -np.cos(angle))
    hits = np.zeros(rays, dtype=int)
    for _ in range(60):
        rate_left = vx * c + vz * s
        rate_right = -vx * c + vz * s
        with np.errstate(divide="ignore", invalid="ignore"):
            to_left = np.where(rate_left < -1e-13,
                               -(x * c + z * s) / rate_left, np.inf)
            to_right = np.where(rate_right < -1e-13,
                                -((floor_width - x) * c + z * s) / rate_right,
                                np.inf)
        to_floor = -z / vz
        step = np.minimum(to_floor, np.minimum(to_left, to_right))
        on_wall = step < to_floor
        on_left = on_wall & (to_left <= to_right)
        x = x + vx * step
        z = np.where(on_wall, z + vz * step, 0.0)
        if not on_wall.any():
            return x, hits, rays / mouth
        nx = np.where(on_left, c, -c)
        vn = vx * nx + vz * s
        change = np.where(on_wall, -vn + np.sqrt(vn**2 + gain), 0.0)
        vx = vx + change * nx
        vz = vz + change * s
        hits += on_wall
    raise RuntimeError("rays still in flight")


def floor_flux(x, low, high, incident):
    """Landing density between low and high, in units of the incident flux."""
    return np.count_nonzero((x > low) & (x < high)) / (high - low) / incident


def strip_width(tilt, height):
    return height * np.tan(tilt) / np.cos(2 * tilt)


def mirror(v, n):
    return v - 2 * np.dot(v, n) * n


# ---------- example inputs (rough values typical of dielectric etching) ------
H, W = 1000.0, 200.0
a = np.radians(3.0)
J = 1e16                      # ions / (cm^2 s)
E = 1000.0
kT_transverse = 0.1           # transverse ion temperature, eV
R = 0.8                       # trial survival on reflection
eps_electronic = 2.1          # fast dielectric response of SiO2, rough
d_neutral = 0.3               # distance of neutralization, nm, rough
m_ion, m_target = 39.95, 15.999   # Ar and O, atomic mass units
pressure_mTorr, T_gas = 20.0, 300.0
cross_section_nm2 = 0.5
w = strip_width(a, H)

# ---------- main law, from small to large tilt -------------------------------
for degrees in (1, 3, 10, 20, 30):
    tilt = np.radians(degrees)
    width = strip_width(tilt, H)
    x, hits, inc = trace(tilt, 2.5 * width, H)
    left = x[(hits == 1) & (x < 1.25 * width)]
    added = floor_flux(left, 0.1 * width, 0.9 * width, inc)
    assert abs(added - np.cos(2 * tilt)) < 5e-4
    for k in range(8):        # uniform over the whole strip
        part = floor_flux(left, k * width / 8, (k + 1) * width / 8, inc)
        assert abs(part - np.cos(2 * tilt)) < 2e-3
    assert abs(left.max() / width - 1) < 1e-3
    assert abs(floor_flux(x, 1.05 * width, 1.45 * width, inc) - 1) < 1e-3

# reflected ions go down only for tilt below 45 degrees
for degrees, goes_down in ((44, True), (46, False)):
    q = np.radians(degrees)
    out = mirror(np.array([0.0, -1.0]), np.array([np.cos(q), np.sin(q)]))
    assert (out[1] < 0) == goes_down

# conditions on the floor width, and the overlap of two strips
assert trace(a, 1.01 * w, H)[1].max() == 1
assert trace(a, 0.90 * w, H)[1].max() > 1
x, hits, inc = trace(a, 1.5 * w, H)
overlap = floor_flux(x, 0.55 * w, 0.95 * w, inc)
assert abs(overlap - (1 + 2 * np.cos(2 * a))) < 2e-3

# ---------- oblique parallel beam --------------------------------------------
tilt = np.radians(10.0)
for degrees in (-4.0, 2.0):
    t = np.radians(degrees)
    edge = H * (np.tan(2 * tilt - t) - np.tan(tilt))
    x, hits, inc = trace(tilt, 1000.0, H, angle=t)
    left = x[(hits == 1) & (x < 500)]
    added = floor_flux(left, 0.1 * edge, 0.9 * edge, inc)
    assert abs(added - np.cos(2 * tilt - t) / np.cos(t)) < 1e-3
    assert abs(left.max() / edge - 1) < 1e-3

# ---------- example trench ---------------------------------------------------
x, hits, inc = trace(a, W, H)
traced_total = floor_flux(x, 0.1 * w, 0.9 * w, inc)
traced_centre = floor_flux(x, 1.1 * w, W - 1.1 * w, inc)
traced_mean = len(x) / W / inc
assert x.min() > 0 and x.max() < W
assert abs(traced_total - (1 + np.cos(2 * a))) < 1e-3
assert abs(traced_centre - 1) < 1e-3
strip_sum_mean = 1 + 2 * w * np.cos(2 * a) / W
assert abs(traced_mean - strip_sum_mean) < 1e-6

# incomplete survival on reflection
rng = np.random.default_rng(4)
alive = (hits == 0) | (rng.random(len(x)) < R)
lossy_total = 1 + R * np.cos(2 * a)
assert abs(floor_flux(x[alive], 0.1 * w, 0.9 * w, inc) - lossy_total) < 0.015

# ---------- angular spread ---------------------------------------------------
s = np.sqrt(kT_transverse / (2 * E))


def boltzmann(t):
    return np.exp(-E * np.tan(t)**2 / kT_transverse)


second = quad(lambda t: t * t * boltzmann(t), -10 * s, 10 * s)[0]
zeroth = quad(boltzmann, -10 * s, 10 * s)[0]
assert abs(np.sqrt(second / zeroth) / s - 1) < 1e-3


def spread_law(tilt, pos):
    return norm.cdf((tilt + pos / H) / s) + norm.cdf((tilt - pos / H) / s)


def spread_traced(tilt, centres):
    angles = np.linspace(-5, 5, 161) * s
    weights = np.exp(-0.5 * (angles / s)**2)
    weights /= weights.sum()
    total = np.zeros(len(centres))
    for t, weight in zip(angles, weights):
        xs, _, density = trace(tilt, W, H, angle=t, rays=20001)
        total += weight * np.array(
            [floor_flux(xs, p - 1, p + 1, density) for p in centres])
    return total


positions = np.array([1.0, 25.0, 45.0, 52.0, 60.0, 80.0])
profile = spread_traced(a, positions)
# 0.03 covers the small-angle form of the law, the 2 nm bins and the
# sampling error of the traced values
assert np.all(np.abs(profile - spread_law(a, positions)) < 0.03)
near = np.array([1.0, 5.0, 12.0])
vertical_wall = spread_traced(0.0, near)
assert np.all(np.abs(vertical_wall - 1) < 0.01)
tilt_equal_spread = spread_traced(s, near)
assert np.all(np.abs(tilt_equal_spread - spread_law(s, near)) < 0.03)

# ---------- image attraction and neutralization at the wall ------------------
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm
response = (eps_electronic - 1) / (eps_electronic + 1)
U = response * coulomb / (4 * d_neutral)
work = quad(lambda r: response * coulomb / (2 * r)**2, d_neutral, np.inf)[0]
assert abs(work / U - 1) < 1e-6
b = np.arctan(np.sqrt(np.sin(a)**2 + U / E) / np.cos(a))
image_added = np.sin(a) * np.cos(a + b) / np.sin(b)
image_width = H * (np.tan(a + b) - np.tan(a))
x, hits, inc = trace(a, W, H, gain=U / E)
left = x[(hits == 1) & (x < W / 2)]
assert abs(floor_flux(left, 0.1 * image_width, 0.9 * image_width, inc)
           - image_added) < 1e-3
assert abs(left.max() / image_width - 1) < 1e-3

# ---------- energy loss when target atoms turn the ion by 2a -----------------
mass_ratio = m_ion / m_target


def collision_loss(turn):
    """Fractional loss from energy and momentum conservation."""
    speed = brentq(lambda u: u * u - 1 + mass_ratio
                   * (1 + u * u - 2 * u * np.cos(turn)), 0.9, 1.0)
    return 1 - speed**2


loss_one = collision_loss(2 * a)
loss_ten = 1 - (1 - collision_loss(2 * a / 10))**10
assert abs(loss_one / (mass_ratio * (2 * a)**2) - 1) < 0.03
assert abs(loss_ten / (loss_one / 10) - 1) < 0.05

# ---------- roughness: local wall slope changed by 1 degree ------------------
slope = np.radians(1.0)
landing = []
for local in (a, a + slope):
    out = mirror(np.array([0.0, -1.0]),
                 np.array([np.cos(local), np.sin(local)]))
    landing.append(-H * np.tan(a) - H * out[0] / out[1])
rough_shift = landing[1] - landing[0]
assert abs(rough_shift - H * (np.tan(2 * a + 2 * slope)
                              - np.tan(2 * a))) < 1e-8

# ---------- charging: uniform cross field that turns the ion by a ------------
field = 2 * E * np.tan(a) / H                                # V/nm
mass = m_ion * const.atomic_mass
speed_in = np.sqrt(2 * E * const.e / mass)
dt = H * 1e-9 / speed_in / 2000
depth, v_cross = 0.0, 0.0
for _ in range(2000):
    v_cross += const.e * field * 1e9 / mass * dt
    depth += speed_in * dt
assert abs(depth / (H * 1e-9) - 1) < 1e-9
assert abs(np.arctan(v_cross / speed_in) / a - 1) < 1e-6

# ---------- gas collisions inside the trench ---------------------------------
pressure = pressure_mTorr * 1e-3 * const.torr
gas_density = pressure / (const.k * T_gas)
free_path_mm = 1e3 / (gas_density * cross_section_nm2 * 1e-18)
gas_probability = H * 1e-6 / free_path_mm

# ---------- output -----------------------------------------------------------
print(f"wall height H = {H:.0f} nm, floor width W = {W:.0f} nm")
print(f"wall tilt a = {np.degrees(a):.1f} deg")
print(f"ion flux J = {J:.2e} cm^-2 s^-1")
print(f"ion energy E = {E:.0f} eV")
print(f"wall overhang H tan(a) = {H*np.tan(a):.2f} nm")
print(f"reflected angle 2a = {np.degrees(2*a):.1f} deg")
print(f"strip width w = {w:.2f} nm")
print(f"floor between the strips = {W-2*w:.2f} nm")
print(f"added flux / J = cos(2a) = {np.cos(2*a):.4f}")
print(f"total flux / J, formula = {1+np.cos(2*a):.4f}")
print(f"total flux / J, ray tracer = {traced_total:.4f}")
print(f"centre flux / J, ray tracer = {traced_centre:.4f}")
print(f"added flux = {J*np.cos(2*a):.3e} cm^-2 s^-1")
print(f"total flux = {J*(1+np.cos(2*a)):.3e} cm^-2 s^-1")
print(f"floor mean flux / J = {strip_sum_mean:.4f}")
print(f"overlap flux / J at W = 1.5 w, tracer = {overlap:.4f}")
for degrees in (1, 3, 10, 20, 30):
    q = np.radians(degrees)
    print(f"a = {degrees} deg: total/J = {1+np.cos(2*q):.4f}, "
          f"w = {strip_width(q, H):.1f} nm")
print(f"transverse ion temperature kT = {kT_transverse:.2f} eV")
print(f"angular spread s = {np.degrees(s):.3f} deg, a/s = {a/s:.2f}")
print(f"edge blur H s = {H*s:.2f} nm")
for p, value in zip(positions, profile):
    print(f"x = {p:.0f} nm: total/J with spread, tracer = {value:.3f}, "
          f"formula = {spread_law(a, p):.3f}")
print(f"vertical wall, x = 1 nm: total/J, tracer = {vertical_wall[0]:.3f}")
print(f"a = s, x = 1 nm: total/J, tracer = {tilt_equal_spread[0]:.3f}")
for ratio in (0.5, 1, 2, 3):
    print(f"a/s = {ratio}, wide floor, small angles: total/J at foot = {2*norm.cdf(ratio):.3f}")
print(f"survival R = {R:.1f}: total/J = {lossy_total:.3f}")
print(f"SiO2 fast dielectric constant = {eps_electronic:.1f}")
print(f"neutralization distance = {d_neutral:.1f} nm")
print(f"image energy U = {U:.3f} eV")
print(f"normal energy E sin^2(a) = {E*np.sin(a)**2:.3f} eV")
print(f"exit angle b = {np.degrees(b):.3f} deg")
print(f"added flux / J with image effect = {image_added:.3f}")
print(f"strip width with image effect = {image_width:.2f} nm")
print(f"energy loss, one Ar-O collision = {100*loss_one:.2f} %")
print(f"energy loss, ten equal collisions = {100*loss_ten:.2f} %")
print(f"landing shift, 1 deg local slope at top = {rough_shift:.1f} nm")
print(f"uniform cross field turning ion by a = {10*field:.3f} MV/cm")
print(f"same field across floor width = {field*W:.1f} V")
print(f"gas: {pressure_mTorr:.0f} mTorr, {T_gas:.0f} K, "
      f"cross section {cross_section_nm2:.1f} nm^2")
print(f"gas mean free path = {free_path_mm:.2f} mm")
print(f"collision probability over H = {gas_probability:.1e}")
print("all assertions hold")
```

It prints:

```
wall height H = 1000 nm, floor width W = 200 nm
wall tilt a = 3.0 deg
ion flux J = 1.00e+16 cm^-2 s^-1
ion energy E = 1000 eV
wall overhang H tan(a) = 52.41 nm
reflected angle 2a = 6.0 deg
strip width w = 52.70 nm
floor between the strips = 94.61 nm
added flux / J = cos(2a) = 0.9945
total flux / J, formula = 1.9945
total flux / J, ray tracer = 1.9945
centre flux / J, ray tracer = 1.0000
added flux = 9.945e+15 cm^-2 s^-1
total flux = 1.995e+16 cm^-2 s^-1
floor mean flux / J = 1.5241
overlap flux / J at W = 1.5 w, tracer = 2.9891
a = 1 deg: total/J = 1.9994, w = 17.5 nm
a = 3 deg: total/J = 1.9945, w = 52.7 nm
a = 10 deg: total/J = 1.9397, w = 187.6 nm
a = 20 deg: total/J = 1.7660, w = 475.1 nm
a = 30 deg: total/J = 1.5000, w = 1154.7 nm
transverse ion temperature kT = 0.10 eV
angular spread s = 0.405 deg, a/s = 7.40
edge blur H s = 7.07 nm
x = 1 nm: total/J with spread, tracer = 1.996, formula = 2.000
x = 25 nm: total/J with spread, tracer = 1.993, formula = 2.000
x = 45 nm: total/J with spread, tracer = 1.852, formula = 1.851
x = 52 nm: total/J with spread, tracer = 1.541, formula = 1.520
x = 60 nm: total/J with spread, tracer = 1.151, formula = 1.140
x = 80 nm: total/J with spread, tracer = 0.998, formula = 1.000
vertical wall, x = 1 nm: total/J, tracer = 1.000
a = s, x = 1 nm: total/J, tracer = 1.676
a/s = 0.5, wide floor, small angles: total/J at foot = 1.383
a/s = 1, wide floor, small angles: total/J at foot = 1.683
a/s = 2, wide floor, small angles: total/J at foot = 1.954
a/s = 3, wide floor, small angles: total/J at foot = 1.997
survival R = 0.8: total/J = 1.796
SiO2 fast dielectric constant = 2.1
neutralization distance = 0.3 nm
image energy U = 0.426 eV
normal energy E sin^2(a) = 2.739 eV
exit angle b = 3.224 deg
added flux / J with image effect = 0.925
strip width with image effect = 56.66 nm
energy loss, one Ar-O collision = 2.75 %
energy loss, ten equal collisions = 0.27 %
landing shift, 1 deg local slope at top = 35.4 nm
uniform cross field turning ion by a = 1.048 MV/cm
same field across floor width = 21.0 V
gas: 20 mTorr, 300 K, cross section 0.5 nm^2
gas mean free path = 3.11 mm
collision probability over H = 3.2e-04
all assertions hold
```
